# Why gold's effective diffusivity in silicon falls as concentration squared

In a silicon wafer 500 µm thick, held for one hour at 1273 K with gold on both faces, the effective diffusivity of gold is \(1.18\times10^{-9}\) cm²/s where the gold has reached half its solubility, and \(2.81\times10^{-8}\) cm²/s where it has reached one tenth. These values come from a numerical solution of a reaction-diffusion model with rough typical parameters. A fivefold drop in concentration has raised the diffusivity 24 times, close to \(5^2=25\). Gold at these concentrations is far too dilute for its atoms to interact, so direct interaction between them cannot explain the dependence. In this model it comes from a second species that has to move when gold moves.

Most dissolved gold sits on lattice sites, as Au\(_s\), and is treated here as immobile. A small fraction is interstitial, Au\(_i\), and moves fast. An interstitial gold atom becomes substitutional by pushing a silicon atom off its site, which creates a self-interstitial I:
\[
\mathrm{Au}_i \rightleftharpoons \mathrm{Au}_s+\mathrm{I}.
\]
This is the kick-out reaction. Let \(C_i\), \(C_s\) and \(C_I\) be the concentrations of Au\(_i\), Au\(_s\) and I, and let the superscript "eq" mark values in equilibrium with the gold source at the surface. If \(R\) is the net rate of the forward reaction per unit volume, the balances in one dimension are
\[
\partial_t C_s=R,\qquad
\partial_t C_I=D_I\,\partial_x^2C_I+R,\qquad
\partial_t C_i=D_i\,\partial_x^2C_i-R .
\]
They assume that self-interstitials appear and vanish inside the crystal by kick-out alone: there are no dislocations or precipitates to absorb them, and no vacancies take part. Both restrictions are examined below. The surfaces hold \(C_i\) and \(C_I\) at equilibrium.

Subtracting the second balance from the first removes the unknown rate:
\[
\partial_t\,(C_s-C_I)=-D_I\,\partial_x^2C_I. \tag{1}
\]
Each new substitutional gold atom leaves a self-interstitial behind, which must either stay, and be counted in \(C_I\), or diffuse away.

Two further assumptions turn (1) into an equation for \(C_s\). The first is that the reaction is fast enough to keep local equilibrium, so that the law of mass action holds at every point:
\[
\frac{C_sC_I}{C_i}=\frac{C_s^{eq}C_I^{eq}}{C_i^{eq}} .
\]
The second is that interstitial gold is supplied so easily that \(C_i=C_i^{eq}\) throughout. This is what is meant by saying that removal of self-interstitials is the slow step. Then
\[
C_I=\frac{A}{C_s},\qquad A=C_s^{eq}C_I^{eq}. \tag{2}
\]
Where gold is scarce, self-interstitials are in excess. Differentiating (2) gives
\[
\partial_xC_I=-\frac{A}{C_s^2}\,\partial_xC_s,\qquad
\partial_tC_I=-\frac{A}{C_s^2}\,\partial_tC_s .
\]
Putting both into (1), the minus sign in (1) cancels the one from the space derivative:
\[
\left(1+\frac{A}{C_s^2}\right)\partial_tC_s
=\partial_x\!\left(\frac{D_IA}{C_s^2}\,\partial_xC_s\right). \tag{3}
\]
By (2) the second term in the bracket is \(C_I/C_s\), the ratio of stored self-interstitials to gold. When it is small, (3) is an ordinary diffusion equation, \(\partial_tC_s=\partial_x(D_{eff}\,\partial_xC_s)\), with
\[
D_{eff}=\frac{D_IC_I^{eq}C_s^{eq}}{C_s^2}=\frac{D^*}{c^2},\qquad
D^*=\frac{D_IC_I^{eq}}{C_s^{eq}},\qquad c=\frac{C_s}{C_s^{eq}}. \tag{4}
\]
The power of two comes from the slope of the hyperbola (2). A given difference in gold concentration corresponds to a difference in \(C_I\) that grows as \(1/C_s^2\), and the gradient of \(C_I\) drives the removal. The diffusivity of gold itself, \(D_i\), has dropped out.

The example uses \(D_I=5\times10^{-6}\) cm²/s, \(C_I^{eq}=6\times10^{11}\) cm⁻³ and \(C_s^{eq}=10^{16}\) cm⁻³, so
\[
D^*=\frac{(5\times10^{-6})(6\times10^{11})}{10^{16}}=3.0\times10^{-10}\ \text{cm}^2/\text{s}=0.030\ \mu\text{m}^2/\text{s}.
\]
Equation (4) then gives \(1.20\times10^{-9}\) cm²/s at \(c=0.5\) and \(3.00\times10^{-8}\) cm²/s at \(c=0.1\), which is 1% and 7% above the values quoted at the start. Those were obtained from the three balances with a finite reaction rate, without assuming (2). \(D_{eff}\) was read off as the rate at which gold accumulates between a plane and the middle of the wafer, divided by the gradient at that plane. The reverse rate coefficient was taken as diffusion-limited, \(4\pi r D_I\) with a capture radius \(r=0.5\) nm, and mass action then held to 2 parts in \(10^5\). When \(D_i\) is raised a hundredfold from its value in the example, \(2\times10^{-5}\) cm²/s, the same procedure gives a logarithmic slope of \(-1.996\) after one hour, and (4) holds within 1.3% between 2% and 90% of the way to the mid-plane.

Equation (4) diverges as \(c\to0\), but the physics does not. Keep the storage term in (3) and use the conserved combination \(u=C_s-C_I=C_s-A/C_s\) as the variable. Since \(du=(1+A/C_s^2)\,dC_s\), equation (3) becomes \(\partial_tu=\partial_x(D_u\,\partial_xu)\) with
\[
D_u=\frac{D_IA/C_s^2}{1+A/C_s^2}=\frac{D_I}{1+C_s^2/A}. \tag{5}
\]
This never exceeds \(D_I\): differences in \(u\) cannot spread faster than the self-interstitials diffuse. With the hundredfold \(D_i\), (5) agrees with the numerical solution at 100 s, when storage still matters, within 0.3% between 2% and 80% of the way to the mid-plane. The inverse-square law is the limit \(C_s\gg\sqrt A\), or \(c\gg\sqrt{C_I^{eq}/C_s^{eq}}=0.0077\) here.

Gold passes through the lower range quickly. The wafer starts with \(C_s=0\) and \(C_I=C_I^{eq}\), hence \(u=-C_I^{eq}\). If interstitial gold floods the crystal before self-interstitials can escape, \(u\) keeps this value while the reaction comes to equilibrium:
\[
C_s-\frac{A}{C_s}=-C_I^{eq}
\quad\Rightarrow\quad
C_s^2+C_I^{eq}C_s-A=0 .
\]
The positive root is \(7.72\times10^{13}\) cm⁻³, nearly \(\sqrt A\). The run with the hundredfold \(D_i\) gives \(7.68\times10^{13}\) cm⁻³ at mid-plane after 5 s. With the example's own \(D_i\) the two stages overlap and \(u\) does not keep its initial value. The diffusion times over the half-thickness, \((0.025\ \text{cm})^2/D\), are about 31 s for gold and 125 s for self-interstitials, too close for one stage to finish before the other begins. The gold stage is in fact slower than 31 s suggests, because interstitial gold is captured on lattice sites on its way in.

A second lower limit comes from the gold supply. Adding the balances for the two mobile species cancels \(R\):
\[
\partial_t(C_i+C_I)=\partial_x^2\,(D_iC_i+D_IC_I).
\]
After the initial transient, the mobile species change slowly compared with \(C_s\), and the left side may be dropped. The sum \(D_iC_i+D_IC_I\) is then linear in \(x\). By symmetry its slope vanishes at mid-plane, so it is constant and equal to its surface value:
\[
D_i\,(C_i^{eq}-C_i)=D_I\,(C_I-C_I^{eq}). \tag{6}
\]
The inward flux of gold equals the outward flux of self-interstitials, and it needs some gradient of \(C_i\) to drive it. Write \(w=C_I/C_I^{eq}\) and
\[
\varepsilon=\frac{D_IC_I^{eq}}{D_iC_i^{eq}} .
\]
Dividing (6) by \(D_iC_i^{eq}\) gives \(C_i/C_i^{eq}=1-\varepsilon(w-1)\). Mass action in scaled form is \(cw=C_i/C_i^{eq}\), so
\[
cw=1+\varepsilon-\varepsilon w
\quad\Rightarrow\quad
w=\frac{1+\varepsilon}{c+\varepsilon}.
\]
With storage neglected, (1) reads \(\partial_tc=-D^*\partial_x^2w\), and since \(\partial_xw=(dw/dc)\,\partial_xc\),
\[
D_{eff}=-D^*\frac{dw}{dc}=D^*\frac{1+\varepsilon}{(c+\varepsilon)^2}. \tag{7}
\]
For \(\varepsilon\ll c\) this returns (4). For \(c\ll\varepsilon\) it levels off at \(D^*(1+\varepsilon)/\varepsilon^2\), provided that storage of self-interstitials is still negligible there; in the example it is not.

In the example \(C_i^{eq}=5\times10^{13}\) cm⁻³, so \(\varepsilon=3\times10^6/10^9=0.003\). At \(c=0.1\), (7) multiplies the simple law by \(1.003\,(0.1/0.103)^2=0.945\), which accounts for most of the 7% discrepancy. The remaining 1% or so has the sign and size of the storage term, for \(C_I/C_s\) is 0.6% at that point and rises to 1.2% at mid-plane. Over the same range of depth as before, (7) agrees with the example's numerical solution within 1.1%.

A case poor in interstitial gold shows the failure plainly. With \(C_i^{eq}\) lowered 20 times and all else held fixed, \(\varepsilon=0.060\). At \(c=0.0286\) the inverse-square law is then too high by a factor of 9.1, while (7) stays within 0.4% over the range of depth examined. Fast interstitial gold is therefore not enough for (4). The product \(D_iC_i^{eq}\) must exceed \(D_IC_I^{eq}\) by a factor much larger than \(1/c\).

Vacancies limit the law from the other side, at high concentration. They offer a second route, \(\mathrm{Au}_i+\mathrm{V}\rightleftharpoons\mathrm{Au}_s\). With \(C_i=C_i^{eq}\), mass action for this reaction gives \(C_V=C_V^{eq}c\). If \(R_1\) and \(R_2\) are the rates of the two routes and storage of the point defects is neglected, the defect balances give \(R_1=-D_I\partial_x^2C_I\) and \(R_2=D_V\partial_x^2C_V\). The signs differ because kick-out produces a defect and the vacancy route consumes one. Adding them,
\[
\partial_tC_s=-D_I\,\partial_x^2C_I+D_V\,\partial_x^2C_V,
\]
and inserting \(C_I=C_I^{eq}/c\) and \(C_V=C_V^{eq}c\),
\[
D_{eff}=D^*\left(\frac1{c^2}+\beta\right),\qquad
\beta=\frac{D_VC_V^{eq}}{D_IC_I^{eq}}. \tag{8}
\]
With the rough values \(D_V=5\times10^{-7}\) cm²/s and \(C_V^{eq}=6\times10^{12}\) cm⁻³, \(\beta=1\). Vacancies then add 1% at \(c=0.1\) but 25% at \(c=0.5\), and close to the surface the two terms in (8) are comparable. A numerical solution with both reactions and the hundredfold \(D_i\) agrees with (8) within 1.3%. The diffusivities quoted at the start leave vacancies out, so the one at \(c=0.5\) is the less secure of the two.

The law can be carried through to a concentration profile. Since \((1/C_s^2)\,\partial_xC_s=-\partial_x(1/C_s)\), the diffusion equation with (4) is
\[
\partial_tC_s=-B\,\partial_x^2\!\left(\frac1{C_s}\right),\qquad B=D^*(C_s^{eq})^2 .
\]
Let the wafer occupy \(0\le x\le d\), and consider times when its interior is still far below \(C_s^{eq}\). The surface concentration is then so much higher than the interior one that \(1/C_s\) may be set to zero at the surface. Try \(C_s=\sqrt t/g(x)\). The left side is \(1/(2g\sqrt t)\) and the right side is \(-Bg''/\sqrt t\), so time cancels:
\[
g''=-\frac1{2Bg}.
\]
Multiply by \(2g'\) and integrate from the mid-plane, where \(g'=0\) and \(g=g_m\):
\[
(g')^2=\frac1B\ln\frac{g_m}{g}.
\]
Substitute \(g=g_me^{-z^2}\) with \(z\ge0\), so that the logarithm is \(z^2\). In the half next to \(x=0\), \(g\) rises with \(x\), and the positive root applies:
\[
-2zg_me^{-z^2}\frac{dz}{dx}=\frac z{\sqrt B}
\quad\Rightarrow\quad
dx=-2g_m\sqrt B\,e^{-z^2}dz .
\]
Integrating from \(x\) to the mid-plane, where \(z=0\), gives
\[
\frac d2-x=2g_m\sqrt B\int_0^ze^{-s^2}ds=g_m\sqrt{\pi B}\;\mathrm{erf}\,z .
\]
At the surface \(g=0\), so \(z\to\infty\) and \(\mathrm{erf}\,z=1\). This fixes \(g_m=d/(2\sqrt{\pi B})\). The mid-plane concentration \(C_m=\sqrt t/g_m\) and the profile are therefore
\[
C_m=\frac{2C_s^{eq}}d\sqrt{\pi D^*t},\qquad
\frac{C_s}{C_m}=\exp\!\left\{\left[\mathrm{erf}^{-1}\!\left|1-\frac{2x}d\right|\right]^2\right\}. \tag{9}
\]
The profile is U-shaped, and its middle rises as \(\sqrt t\). Its divergence at the surface comes from setting \(1/C_s=0\) there; the true profile ends at \(C_s^{eq}\).

To approach this limit numerically, \(D_I\) and \(D_i\) were raised and \(C_I^{eq}\) lowered, each a hundredfold, which leaves \(D^*\) unchanged. At 100 s the mid-plane concentration agreed with (9) to 1.0%. The shape agreed within 0.3% from one fifth of the half-thickness inwards, and between 100 and 400 s the growth exponent was 0.503.

For the example after one hour,
\[
\frac{C_m}{C_s^{eq}}=\frac2{0.05\ \text{cm}}\sqrt{\pi\,(3.0\times10^{-10})(3600)\ \text{cm}^2}=40\times1.84\times10^{-3}=0.0737,
\]
or \(C_m=7.4\times10^{14}\) cm⁻³. Equation (2) puts the self-interstitials there at \(1/0.0737=13.6\) times equilibrium. The full solution gives \(6.9\times10^{14}\) cm⁻³ and 13.9 times, so (9) overestimates the gold by 6.4%.

Three causes contribute. By (7), limited gold supply lowers \(D_{eff}\) at mid-plane by 7.4%; as \(C_m\) varies as the square root of diffusivity, this could take off up to about 4%. Secondly, (9) reaches \(C_s^{eq}\) not at \(x=0\) but where \(z^2=\ln(C_s^{eq}/C_m)\), a depth of 2.2% of the half-thickness, or 5.6 µm. The real surface belongs at that point, so the wafer acts like a slightly thicker one. The shift was smaller at earlier times, so it lowers \(C_m\) by less than 2.2%. Such a shift should matter most where the profile is steep. Indeed (9) is 15% too high at a depth of 25 µm, where it gives \(2.85\times10^{15}\) against \(2.47\times10^{15}\) cm⁻³, but 6% too high at 100 µm. Thirdly, (9) neglects the storage of self-interstitials. When gold is plentiful, storage first puts the gold ahead of (9), since it allows the jump to about \(\sqrt A\) found above: \(7.7\times10^{13}\) cm⁻³ at 5 s, where (9) gives \(2.7\times10^{13}\). Later the stored self-interstitials must be removed as well, and the gold falls behind. After one hour, storage alone leaves \(C_m\) about 1.4% below (9).

All this requires that self-interstitials travel to the surfaces. Suppose internal sinks also remove them, at a rate \(D_Ik^2C_I\) per unit volume when \(C_I\gg C_I^{eq}\). At mid-plane, removal to the surfaces lets gold accumulate at the rate \(\partial_tC_m=C_m/(2t)\). The two are equal when
\[
k^2=\frac{C_m}{2tD_IC_I}=\frac{C_m^2}{2tD_IA}=\frac{C_m^2}{2tB}=\frac{2\pi}{d^2}, \tag{10}
\]
where \(C_I=A/C_m\), \(D_IA=B\) and (9) were used in turn. Time and all material parameters cancel. For this wafer \(k^2=2513\) cm⁻².

To express this as a dislocation density \(\rho\), give each dislocation a cylinder of radius \(R_c\) with \(\pi R_c^2\rho=1\). Let self-interstitials be generated uniformly at rate \(G\) and absorbed at a core of radius \(r_0\). No flux crosses \(R_c\), so everything generated outside radius \(r\) flows inwards through it, and the excess concentration \(n\) obeys \(2\pi rD_In'=\pi(R_c^2-r^2)G\). Averaging \(n\) over the cylinder and integrating by parts, with \(n(r_0)=0\) and \(r_0\ll R_c\),
\[
\bar n=\frac1{R_c^2}\int_{r_0}^{R_c}(R_c^2-r^2)\,n'\,dr
=\frac{GR_c^2}{2D_I}\left(\ln\frac{R_c}{r_0}-\frac34\right).
\]
Hence
\[
k^2=\frac G{D_I\bar n}=\frac{2\pi\rho}{\ln(R_c/r_0)-3/4}.
\]
With \(r_0=1\) nm, (10) is met at \(\rho\approx4\times10^3\) cm⁻². At that density dislocations would remove self-interstitials from the mid-plane of the sink-free profile (9) as fast as the surfaces do. In a wafer that holds them from the start the profile adjusts, and their share is somewhat larger, about 1.2 to 1.3 times that of the surfaces. The density is only an order of magnitude in any case: \(R_c\) is then 87 µm, a third of the half-thickness, so a uniform sink strength is a coarse description.

Sinks hold \(C_I\) near equilibrium only if they can absorb all that the full supply of gold generates, roughly \(D_Ik^2C_I^{eq}\gg D_iC_i^{eq}\,(2\pi/d^2)\). This asks for \(k^2\) far above \(1/\varepsilon\approx330\) times the value (10), or \(\rho\gg10^6\) cm⁻², which here means a few times \(10^7\) cm⁻² or more. At such densities \(C_I\) stays at \(C_I^{eq}\), and mass action makes \(C_s\) proportional to \(C_i\). The sum \(C_s+C_i\) changes only through \(D_i\partial_x^2C_i\), so the diffusivity becomes \(D_iC_i^{eq}/(C_s^{eq}+C_i^{eq})\), about \(10^{-7}\) cm²/s here and independent of concentration. The inverse-square law thus depends on the crystal being nearly free of dislocations, and not on the gold alone.

The parameters are rough values for silicon near 1000 °C, and the separate factors in products such as \(D_IC_I^{eq}\) are less certain than a single printed digit suggests. Equation (9) limits the damage: \(C_m\) is proportional to \(\sqrt{C_s^{eq}D_IC_I^{eq}}\), so a factor of two in \(D_IC_I^{eq}\) moves it by a factor of 1.4. The charge state of the defects should matter little in lightly doped material, since a gap of 0.77 eV and a density-of-states mass of 1.1, both rough, give an intrinsic carrier density of about \(8\times10^{18}\) cm⁻³. Gold at \(C_s^{eq}\) amounts to only about 0.1% of this, too little to shift the Fermi level appreciably, so the charged fraction of each defect is nearly the same throughout the wafer. Doping above that density would shift the defect equilibria. Device wafers can be grown nearly free of dislocations, but any dislocations introduced by later processing would act as sinks that the model leaves out. Sinks of the strength (10) would nearly double the rate of gold uptake at mid-plane at the moment they began to act. The numerical output that follows lists the values used here.

## Computed results

```
Temperature 1273 K; thickness 500 um; time 3600 s
C_s_eq 1.0e+16, C_I_eq 6.0e+11, C_i_eq 5.0e+13 cm^-3
D_I 5.0e-06, D_i 2.0e-05 cm^2/s
C_V_eq 6.0e+12 cm^-3, D_V 5.0e-07 cm^2/s
Capture radius 0.50 nm
D_star = 3.000e-10 cm^2/s = 3.000e-02 um^2/s
eps = 0.0030; beta = 1.00
D_eff in cm^2/s: c, inverse-square law, full simulation
  0.1  3.000e-08  2.811e-08
  0.2  7.500e-09  7.254e-09
  0.5  1.200e-09  1.183e-09
Mid-plane C_s, formula: 7.368e+14 cm^-3 (c = 0.0737)
Mid-plane C_s, full simulation: 6.924e+14 cm^-3
Mid-plane formula/simulation - 1: 6.4 %
D_eff at formula mid-plane c: 5.526e-08 cm^2/s
Mid-plane C_I/C_I_eq: formula 13.57, simulation 13.89
Mid-plane C_i/C_i_eq, simulation: 0.9616
Depth um, C_s formula, C_s simulation (cm^-3)
  25  2.850e+15  2.473e+15
  50  1.675e+15  1.545e+15
  100  1.050e+15  9.877e+14
Initial rise of C_s: formula 7.716e+13, run 7.682e+13 cm^-3
Neglected effects, at the formula mid-plane c unless stated:
  I storage, C_I/C_s: 1.11 %
  gold supply, change of D_eff: -7.4 %
  vacancies, change of D_eff: 0.54 %
  vacancies, change of simulated mid-plane C_s: 1.20 %
  finite surface C_s, shift/half-thickness: 2.2 %
  matching sink strength 2513 cm^-2, dislocations 4.25e+03 cm^-2
  dislocation core radius used 1.0 nm
  n_i 7.57e+18 cm^-3 (gap 0.77 eV, mass 1.1); C_s_eq/n_i 1.3e-03
Tests (largest relative deviation unless stated):
  log-log slope -1.9963; inverse-square law 1.21 %
  I-storage form 0.26 %; mass action 2.3e-05
  gold-supply form: example 1.07 %, gold-poor 0.32 %
  gold-poor eps 0.060, c 0.0286: law too high by factor 9.07
  vacancy form 1.24 %
  wafer limit: mid-plane 1.00 %, shape 0.28 %
  growth exponent 0.5033; sink strength ratio 0.9947
```
